\section*{Logarithmically Falling Capture of Interface Hydrogen by an Absorbing Disc, part 1}

(Sections cited here and not found follow in the second part.)

\section{First derivation: the relaxation spectrum}

\subsection{The physical question}

A proton released near a silicon/silicon dioxide interface may be held in the interface plane while it hops easily along it. Suppose that it meets a defect, such as a silicon dangling bond, which binds it. A rate model needs to know how fast the defect captures hydrogen. The usual form is
\[
\text{capture rate per defect}=k\times\text{areal density of hydrogen},
\]
with a constant $k$ fixed by the diffusion constant and the size of the defect. The question is whether such a constant exists when the motion is confined to a plane.

The model is an infinite plane with one fixed disc of radius $R$. Hydrogen atoms or ions, called walkers below, move independently with a constant diffusion constant $D$. They start outside the disc with uniform areal density $c_0$, and every walker that touches the rim is removed. The density $c(r,t)$ obeys
\begin{equation}
\partial_t c=D\nabla^2c\quad(r>R),\qquad c(R,t)=0,\qquad c(r,0)=c_0 .
\label{problem}
\end{equation}
The current into the disc is the rim length times the inward flux. The capture coefficient is that current divided by the initial density, which is also the density far away:
\begin{equation}
k(t)=\frac{2\pi RD}{c_0}\left.\frac{\partial c}{\partial r}\right|_{r=R}.
\label{defk}
\end{equation}
It has the dimension of area per time, like $D$.

A constant $k$ would belong to a steady density. The steady radial solutions in a plane are $A+B\ln r$. The condition at the rim leaves $c=B\ln(r/R)$, whose current is $2\pi DB$. If $B\neq0$ the density grows without limit at large $r$; if $B=0$ there is no capture. No steady state joins a finite distant density to a finite current, so the time dependence has to be kept. With
\[
\tau=\frac{Dt}{R^2},\qquad L=\ln(4\tau),\qquad \ell=L-\gamma,
\]
where $\gamma=0.5772\ldots$ is Euler's constant, the result is
\begin{equation}
k(t)=4\pi D\left[\frac1\ell-\frac{\pi^2}{6\ell^3}-\frac{2\zeta(3)}{\ell^4}+O(\ell^{-5})\right],
\label{main}
\end{equation}
with $\zeta(3)=\sum_{m\ge1}m^{-3}=1.202\ldots$. To leading order this is $4\pi D/\ln(4Dt/R^2)$.

\subsection{Laplace transform}

Let $\hat c(r,s)=\int_0^\infty e^{-st}c\,dt$. The transform of $\partial_tc$ is $s\hat c-c_0$, so
\[
s\hat c-c_0=D\nabla^2\hat c .
\]
A particular solution is $c_0/s$. The homogeneous solution that decays at large $r$ is the modified Bessel function $K_0(qr)$ with $q=\sqrt{s/D}$ and $\operatorname{Re}q>0$. The rim condition fixes its amplitude:
\[
\hat c=\frac{c_0}{s}\left[1-\frac{K_0(qr)}{K_0(qR)}\right].
\]
Since $K_0'=-K_1$, differentiation at the rim and equation \eqref{defk} give
\begin{equation}
\hat k(s)=\frac{2\pi D}{s}\,\frac{zK_1(z)}{K_0(z)},\qquad z=R\sqrt{s/D}.
\label{laplace}
\end{equation}

Early times correspond to large $z$. There $K_0$ and $K_1$ share the factor $\sqrt{\pi/2z}\,e^{-z}$, multiplied by $1-1/(8z)$ and $1+3/(8z)$ respectively. Hence $K_1/K_0=1+1/(2z)+\dots$ and $zK_1/K_0=z+\tfrac12+\dots$. The inverse transform of $z/s=R/\sqrt{Ds}$ is $R/\sqrt{\pi Dt}=1/\sqrt{\pi\tau}$, and that of $1/s$ is 1. Therefore
\begin{equation}
k(t)\simeq2\pi D\left[\frac1{\sqrt{\pi\tau}}+\frac12\right],\qquad \tau\ll1 .
\label{early}
\end{equation}
The first term is the current into a straight absorbing edge of length $2\pi R$: the depleted layer is still thinner than the disc. The second is the first effect of the rim's curvature.

\subsection{Closing the contour on the cut}

The square root in $z$ gives $\hat k$ a cut along the negative $s$ axis. There are no poles elsewhere. To see this, suppose $K_0(qR)=0$ for some $s$ off the cut. Then $f=K_0(qr)$ decays exponentially, vanishes at the rim and obeys $D\nabla^2f=sf$. Multiplication by $f^*$ and integration over $r>R$ by parts give
\[
s\int|f|^2d^2r=-D\int|\nabla f|^2d^2r,
\]
so $s$ would be real and negative, which contradicts the assumption.

The inversion contour can therefore be folded onto the two sides of the cut. The large arcs contribute nothing because $\hat k$ falls as $s^{-1/2}$. A small circle about $s=0$ contributes nothing because $zK_1\to1$ while $K_0\to\infty$, so $s\hat k\to0$. Put $s=-\sigma$. The lower side is traversed towards the origin and the upper side away from it, and the two values $\hat k_\pm$ are complex conjugates. Thus
\begin{equation}
k(t)=\frac1{2\pi i}\int_0^\infty e^{-\sigma t}(\hat k_--\hat k_+)\,d\sigma
=-\frac1\pi\int_0^\infty e^{-\sigma t}\operatorname{Im}\hat k_+\,d\sigma .
\label{cut}
\end{equation}

On the upper side $z=iu$, with $\sigma=Du^2/R^2$ and $u>0$. As a function of $u$, $K_0(iu)$ satisfies the ordinary Bessel equation, so it is a combination of $J_0(u)$ and $Y_0(u)$. Small arguments fix the combination. There $J_0\simeq1$, $Y_0\simeq(2/\pi)[\ln(u/2)+\gamma]$ and
\[
K_0(iu)\simeq-\ln\frac{iu}2-\gamma=-\ln\frac u2-\gamma-\frac{i\pi}2,
\]
which gives
\[
K_0(iu)=-\frac\pi2\,[Y_0(u)+iJ_0(u)].
\]
Because $zK_1/K_0=-z\,d\ln K_0/dz$, and $z\,d/dz=u\,d/du$ on this line,
\[
\operatorname{Im}\frac{zK_1}{K_0}=-u\frac{d}{du}\arg(Y_0+iJ_0).
\]
Let $\theta=\arg(J_0+iY_0)$. From $Y_0+iJ_0=i(J_0-iY_0)$ the argument in the last line is $\pi/2-\theta$, so the imaginary part is $u\theta'(u)$. With $s=-\sigma$ in equation \eqref{laplace}, $\operatorname{Im}\hat k_+=-2\pi D\,u\theta'/\sigma$. Substitution into \eqref{cut}, with $d\sigma/\sigma=2\,du/u$, yields
\begin{equation}
k(t)=4D\int_0^\infty e^{-\tau u^2}\theta'(u)\,du .
\label{spectrum}
\end{equation}

The derivative of the phase is
\[
\theta'=\frac{J_0Y_0'-Y_0J_0'}{J_0^2+Y_0^2}=\frac{2}{\pi u\,(J_0^2+Y_0^2)}>0 .
\]
The numerator is $2/(\pi u)$ because Bessel's equation makes $u(J_0Y_0'-Y_0J_0')$ constant, and the small-$u$ forms give the constant as $2/\pi$. Equation \eqref{spectrum} is thus a sum of decaying exponentials with positive weights. It follows that $k$ falls strictly at every time. The weights extend down to zero decay rate, so there is no slowest relaxation after which $k$ could settle.

\subsection{The late-time expansion}

Let $\varphi=\theta+\pi/2$. At $u\to0$, $Y_0\to-\infty$ and $\theta\to-\pi/2$, so $\varphi(0)=0$. Integration of \eqref{spectrum} by parts has no end-point terms. With $v=\tau u^2$,
\begin{equation}
k(t)=4D\int_0^\infty e^{-v}\,\varphi\!\left(\sqrt{v/\tau}\right)dv .
\label{phase}
\end{equation}
At large $u$ the product $u(J_0^2+Y_0^2)$ tends to $2/\pi$. Hence $\varphi'$ is bounded for $u\ge1$, and $\varphi\le C(1+u)$ for some constant $C$. The factor $e^{-v}$ then controls large $v$, and $k\to0$ as $\tau\to\infty$.

With $M^2=J_0^2+Y_0^2$, the definition of $\varphi$ means $J_0=M\sin\varphi$ and $Y_0=-M\cos\varphi$. At small $u$, apart from relative corrections of order $u^2$,
\[
\tan\varphi=-\frac{J_0}{Y_0}=\frac{\pi}{2\ln(2/u)-2\gamma}.
\]
Since $2\ln(2/u)=\ln(4\tau/v)=L-\ln v$, the denominator equals $\ell-X$ with $X=\ln v+\gamma$. Expanding the arctangent gives
\begin{equation}
\frac{k}{4\pi D}=\left\langle\frac1{\ell-X}\right\rangle-\frac{\pi^2}3\left\langle\frac1{(\ell-X)^3}\right\rangle+O(\ell^{-5}),
\label{average}
\end{equation}
where the brackets denote $\int_0^\infty e^{-v}(\cdots)\,dv$. They are to be expanded in $X/\ell$. The ranges $v<\tau^{-1/2}$ and $v>\tau^{1/2}$, where $X$ is comparable with $\ell$, carry weights of order $\tau^{-1/2}$ and $e^{-\sqrt\tau}$. Both are smaller than any power of $1/\ell$.

The moments of $X$ follow from $\langle e^{pX}\rangle=e^{\gamma p}\Gamma(1+p)$ and the series
\[
\ln\Gamma(1+p)=-\gamma p+\frac{\pi^2}{12}p^2-\frac{\zeta(3)}3p^3+\dots .
\]
The linear terms cancel, so $\langle X\rangle=0$, $\langle X^2\rangle=\pi^2/6$ and $\langle X^3\rangle=-2\zeta(3)$. Then
\[
\left\langle\frac1{\ell-X}\right\rangle=\frac1\ell+\frac{\pi^2}{6\ell^3}-\frac{2\zeta(3)}{\ell^4}+\dots,
\qquad
\frac{\pi^2}3\left\langle\frac1{(\ell-X)^3}\right\rangle=\frac{\pi^2}{3\ell^3}+O(\ell^{-5}).
\]
Their difference is equation \eqref{main}.

Inverting that series gives $4\pi D/k=\ell+\pi^2/(6\ell)+\dots$. The leading law $4\pi D/L$ therefore differs from $k$ by the relative amount
\[
\frac{4\pi D}{Lk}-1=-\frac\gamma L+\frac{\pi^2}{6\ell L}+\dots .
\]
It is a true asymptote that is approached slowly. Its error relative to $k$ is $-3.7\%$ at $\tau=10^4$ and still $-2.4\%$ at $\tau=10^8$.

\subsection{Capture by a single defect}

For one defect the useful quantity is the probability that nothing has yet been captured. Define the area
\[
W(t)=\int_0^tk(t')\,dt' .
\]
Place $M$ independent walkers at random in a large area $A$, at density $n=M/A$. The expected number captured is $nW$, so each walker has the probability $W/A$ of having been captured. The probability of no capture is
\begin{equation}
P_0=(1-W/A)^M\longrightarrow e^{-nW(t)}\qquad(A\to\infty).
\label{survival}
\end{equation}
A simulation of 4000 discs, run to $\tau=5$ at the density for which this formula gives 0.5, left a fraction 0.509 without a capture. The statistical standard error is 0.008.

\subsection{Numbers for an interface at 400 K}

Take protons that hop 0.3 nm along a Si/SiO$_2$ interface, with hop prefactor $10^{13}$ s$^{-1}$ and in-plane barrier 0.3 eV. The defect is a neutral dangling bond with $R=0.5$ nm, and the proton density is $n=5\times10^{10}$ cm$^{-2}$. For a planar random walk the mean square displacement is $4Dt$, so $D$ is a quarter of the squared hop length times the hop rate. With $k_BT=0.03447$ eV,
\[
D=\frac{(3\times10^{-8}\,\text{cm})^2(10^{13}\,\text{s}^{-1})}4\,e^{-0.3/0.03447}
=3.74\times10^{-7}\ \text{cm}^2/\text{s},
\]
and $R^2/D=6.69$ ns. In units of $10^{-7}$ cm$^2$/s the capture coefficient is:
\begin{center}
\begin{tabular}{cccc}
$t$ (s) & $k$ & $4\pi D/L$ & $4\pi D/\ell$\\
$10^{-8}$ & 20.4 & 26.3 & 38.8\\
$10^{-7}$ & 11.5 & 11.5 & 13.4\\
$10^{-6}$ & 7.62 & 7.34 & 8.07\\
$10^{-5}$ & 5.62 & 5.40 & 5.78\\
$10^{-4}$ & 4.43 & 4.27 & 4.51\\
$10^{-3}$ & 3.65 & 3.53 & 3.69
\end{tabular}
\end{center}
The leading law crosses $k$ near $10^{-7}$ s, where its error terms have opposite signs and nearly cancel. Its close agreement there is accidental.

The chance of a capture reaches one half when $nW=\ln2$, that is, when $W=1.39\times10^{-11}$ cm$^2$. This happens at $t_{1/2}=2.39\times10^{-5}$ s (23.9 $\mu$s), when $k=5.10\times10^{-7}$ cm$^2$/s. If $k$ were frozen at its value at $t=R^2/D$, $2.31\times10^{-6}$ cm$^2$/s, the time would be
\[
\frac{\ln2}{(5\times10^{10})(2.31\times10^{-6})}\ \text{s}=6.0\times10^{-6}\ \text{s},
\]
which is too short by a factor of about four.

\section{Second derivation: the memory of captured walkers}

\subsection{Symbols and results carried over}

An absorbing disc of radius $R$ lies in an infinite plane on which independent walkers diffuse with constant $D$ from a uniform initial density $c_0$. The capture coefficient $k(t)$ is the capture rate divided by $c_0$, and $W(t)=\int_0^tk\,dt'$. Also $\tau=Dt/R^2$ and $\ell=\ln(4\tau)-\gamma$. The first derivation gave
\[
\frac{k}{4\pi D}=\frac1\ell-\frac{\pi^2}{6\ell^3}-\frac{2\zeta(3)}{\ell^4}+O(\ell^{-5}).
\]
The 400 K example has $D=3.74\times10^{-7}$ cm$^2$/s, $R=0.5$ nm, proton density $n=5\times10^{10}$ cm$^{-2}$ and half-capture time $t_{1/2}=23.9\ \mu$s. The derivation of the late law below uses neither the Laplace transform nor Bessel functions.

\subsection{An exact balance at the rim}

Extend the density into the disc by setting $c=0$ there. The extended density is continuous at $r=R$, but its slope jumps from zero to $\partial_rc(R^+)$. The Laplacian on the whole plane therefore contains the extra term $\partial_rc(R^+)\,\delta(r-R)$. Outside the disc the diffusion equation holds, so the equation valid everywhere is
\[
\partial_tc=D\nabla^2c-\frac{c_0k(t)}{2\pi R}\,\delta(r-R).
\]
The sink strength follows from $c_0k=2\pi RD\,\partial_rc(R^+)$. The disc has been replaced by a ring sink in a free plane.

The free plane has the kernel $e^{-\rho^2/4Ds}/(4\pi Ds)$ for a displacement $\rho$ in time $s$. Let $g(s)$ be its average over displacements from one rim point to all others. Let $p(t)$ be the probability that a free walker starting on the rim is inside the disc at time $t$; by symmetry of the kernel, it measures the effect of the initially empty disc. At the rim $c=0$, so
\begin{equation}
\int_0^tk(t-s)\,g(s)\,ds=1-p(t).
\label{memory}
\end{equation}
The right side is the density, in units of $c_0$, that free walkers would have at the rim. The left side is the part of it due to walkers already captured, had they been allowed to continue. The two must cancel at every moment. The kernel never exceeds $1/(4\pi Dt)$ and the disc has area $\pi R^2$, hence $0\le p\le1/(4\tau)$.

The first derivation has given the capture coefficient at all times, with its strict decay and late logarithmic series, and the second has so far reached an exact balance at the rim. It remains to obtain the late law from that balance, and to examine the defect's internal structure, the limits of the model and the assumptions of each derivation.
